# Coupling of Two Dipoles in Separate Cavities Inside a Dielectric: a program that tests the result

```python
"""
Result under test: two fixed point dipoles at the centres of separate empty
spherical cavities in a dielectric of relative permittivity eps couple, in the
near zone and for radii small against their distance R, as
    V = s * kappa * d_D * d_A / (4 pi eps0 R^3),   s = 9 eps / (2 eps + 1)^2,
and not with s = 1/eps.
Symbols: a_d, a_a = donor and acceptor cavity radii; eps_in = permittivity
inside the cavities (1 if empty); kappa = orientation factor;
m = 0: dipoles along the joining axis, m = 1: parallel dipoles across it.
The numerical side solves Laplace's equation with both walls present, by
imposing the wall conditions at surface points. Its potentials are in units
where d_D / (4 pi eps0) = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.special import lpmv


def outgoing(l, m, rho, z, centre):
    """Decaying multipole about a centre on the axis, and its z derivative."""
    height = z - centre
    r = np.hypot(rho, height)
    value = r**(-l - 1) * lpmv(m, l, height / r)
    dz = -(l - m + 1) * r**(-l - 2) * lpmv(m, l + 1, height / r)
    return value, dz


def solve_cavities(eps, R, a_d, a_a, m, eps_in=1.0, L=16):
    """Field at the acceptor centre, and (m = 0) the parts due to each wall."""
    centres, radii = (0.0, R), (a_d, a_a)
    x, weight = np.polynomial.legendre.leggauss(2 * L)
    M = len(x)
    inner_l = list(range(m, L + 1))
    n_in = len(inner_l)
    matrix = np.zeros((4 * M, 2 * L + 2 * n_in))
    rhs = np.zeros(4 * M)
    sign = 1.0 if m == 0 else -1.0      # lpmv(1, 1, x) is -sin(theta)
    source = sign * lpmv(m, 1, x) / (eps_in * a_d**2)
    source_slope = -2 * source / a_d
    for k in range(2):
        a, c = radii[k], centres[k]
        rho, z = a * np.sqrt(1 - x**2), c + a * x
        pot = slice(2 * k * M, (2 * k + 1) * M)
        flux = slice((2 * k + 1) * M, (2 * k + 2) * M)
        for j in range(2):
            for l in range(1, L + 1):
                u, dz = outgoing(l, m, rho, z, centres[j])
                scale = radii[j]**(l + 1)
                col = j * L + l - 1
                slope = (-(l + 1) * u + (centres[j] - c) * dz) / a
                matrix[pot, col] = scale * u
                matrix[flux, col] = scale * slope * a
        for i, l in enumerate(inner_l):
            col = 2 * L + k * n_in + i
            matrix[pot, col] = -lpmv(m, l, x)
            matrix[flux, col] = -(eps_in / eps) * l * lpmv(m, l, x)
        if k == 0:
            rhs[pot] = source
            rhs[flux] = (eps_in / eps) * source_slope * a
    coef = np.linalg.lstsq(matrix, rhs, rcond=None)[0]
    residual = np.max(np.abs(matrix @ coef - rhs)) / np.max(np.abs(rhs))
    assert residual < 1e-6, residual
    inner = [coef[2 * L + k * n_in: 2 * L + (k + 1) * n_in] for k in range(2)]
    field = -sign * inner[1][inner_l.index(1)] / a_a
    wall_fields = []
    if m == 0:
        for k in range(2):
            a = radii[k]
            slope_in = sum(q * l / a * lpmv(0, l, x)
                           for q, l in zip(inner[k], inner_l))
            if k == 0:
                slope_in = slope_in + source_slope
            # total surface charge / eps0 = jump of the normal field
            charge = (1 - eps_in / eps) * slope_in
            rho, z = a * np.sqrt(1 - x**2), centres[k] + a * x
            dist = np.hypot(rho, R - z)
            wall_fields.append(
                0.5 * a**2 * np.sum(weight * charge * (R - z) / dist**3))
    return field, wall_fields


def vacuum_field(R, m):
    return (2.0 if m == 0 else -1.0) / R**3


def screening_numeric(eps, R, a_d, a_a, m, **options):
    field = solve_cavities(eps, R, a_d, a_a, m, **options)[0]
    return field / vacuum_field(R, m)


def screening_law(eps, eps_in=1.0):
    return 9 * eps / (2 * eps + eps_in)**2


# --- screening law against the full boundary problem, both orientations
print("Screening factor, equal cavities, R = 10 a, dipoles along the axis")
print("  eps   numerical   9eps/(2eps+1)^2   1/eps   (no units)")
for eps in (1.0, 2.0, 4.0, 10.0, 80.0):
    values = [screening_numeric(eps, 10.0, 1.0, 1.0, m) for m in (0, 1)]
    for value in values:
        assert abs(value / screening_law(eps) - 1) < 3e-6
        if eps > 1:
            assert abs(value * eps - 1) > 0.2    # 1/eps is ruled out
    print(f"{eps:5.0f}   {values[0]:.6f}    {screening_law(eps):.6f}"
          f"          {1 / eps:.6f}")
gain_large = 1000 * screening_numeric(1000.0, 10.0, 1.0, 1.0, 0)
assert abs(gain_large / 2.25 - 1) < 2e-3
print(f"Gain over 1/eps at eps = 1000 (numerical): {gain_large:.4f}")

# --- filled cavities: general law, and 1/eps when the walls vanish
for m in (0, 1):
    partly = screening_numeric(4.0, 10.0, 1.0, 1.0, m, eps_in=1.5)
    assert abs(partly / screening_law(4.0, 1.5) - 1) < 3e-6
    no_wall = screening_numeric(4.0, 10.0, 1.0, 1.0, m, eps_in=4.0)
    assert abs(no_wall * 4.0 - 1) < 1e-8
print(f"eps = 4, cavities filled with 1.5: numerical {partly:.6f},"
      f" law {screening_law(4.0, 1.5):.6f}")
print(f"eps = 4, cavities filled with 4: numerical {no_wall:.6f}")

# --- reciprocity: exchanging the roles of unequal cavities
for m in (0, 1):
    forward = screening_numeric(3.0, 3.0, 1.2, 0.6, m, L=28)
    backward = screening_numeric(3.0, 3.0, 0.6, 1.2, m, L=28)
    assert abs(forward / backward - 1) < 1e-7
    assert abs(forward / screening_law(3.0) - 1) > 1e-5   # walls do interact

# --- leading correction from mutual scattering of the two cavities
eps, a_d, a_a = 4.0, 1.0, 0.8
g = (eps - 1) / (2 * eps + 1)
for m, expected in ((0, 4.0), (1, 1.0)):
    coefficient = []
    for R in (8.0, 10.0):
        excess = screening_numeric(eps, R, a_d, a_a, m) / screening_law(eps) - 1
        coefficient.append(excess * R**6 / (g**2 * a_d**3 * a_a**3))
    # remove the next term, which falls off as 1/R^2 relative to this one
    limit = (100 * coefficient[1] - 64 * coefficient[0]) / 36
    assert abs(limit / expected - 1) < 0.03, (m, limit)
    name = "along" if m == 0 else "across"
    print(f"R^-6 coefficient c, dipoles {name} the axis: {limit:.3f}")

# --- size of the error when equal cavities come close
print("Excess of numerical coupling over the law, eps = 2, in percent")
print("  R/a    along axis   across axis")
for ratio in (2.5, 3.0, 4.0, 6.0):
    excess = []
    for m in (0, 1):
        fine = screening_numeric(2.0, ratio, 1.0, 1.0, m, L=30)
        coarse = screening_numeric(2.0, ratio, 1.0, 1.0, m, L=22)
        assert abs(fine / coarse - 1) < 1e-6
        excess.append(100 * (fine / screening_law(2.0) - 1))
    print(f"  {ratio:.1f}    {excess[0]:.5f}      {excess[1]:.5f}")

# --- worked example with round model parameters
eps, R, a_d, a_a = 2.0, 3.0, 0.4, 0.5            # lengths in nm
dipole, tilt, energy_eV = 2.0e-29, np.radians(30.0), 2.0
u = np.array([np.sin(tilt), 0.0, np.cos(tilt)])
axis = np.array([0.0, 0.0, 1.0])
kappa = u @ u - 3 * (u @ axis)**2
near_zone = (np.sqrt(eps) * energy_eV * const.e / (const.hbar * const.c)
             * R * 1e-9)
assert near_zone < 0.1
meV = 1e-3 * const.e
unit = dipole**2 / (4 * np.pi * const.epsilon_0) * 1e27 / meV  # meV nm^3
V_vacuum = kappa * unit / R**3
V_law = screening_law(eps) * V_vacuum
E_along, walls = solve_cavities(eps, R, a_d, a_a, 0)
E_across = solve_cavities(eps, R, a_d, a_a, 1)[0]
V_numeric = -unit * (u[2]**2 * E_along + u[0]**2 * E_across)
assert abs(V_numeric / V_law - 1) < 1e-4

# --- Coulomb sum: direct dipole field plus the charges on the two walls
direct = vacuum_field(R, 0)
assert abs((direct + sum(walls)) / E_along - 1) < 1e-8
donor_part, acceptor_part = walls[0] / direct, walls[1] / direct
assert abs(donor_part + 2 * (eps - 1) / (2 * eps + 1)) < 1e-4
assert abs(acceptor_part - 3 * (eps - 1) / (2 * eps + 1)**2) < 1e-4

rate_gain = (V_numeric / (V_vacuum / eps))**2
assert abs(rate_gain / (3 * eps / (2 * eps + 1))**4 - 1) < 2e-4
to_wavenumber = meV / (const.h * const.c * 100)

print("Worked example")
print(f"eps = {eps:.1f}, R = {R:.1f} nm, radii = {a_d:.1f} and {a_a:.1f} nm")
print(f"Each dipole: {dipole:.1e} C m, tilt {np.degrees(tilt):.0f} degrees")
print(f"Transition energy: {energy_eV:.1f} eV")
print(f"Near-zone parameter n omega R / c: {near_zone:.4f}")
print(f"Orientation factor kappa: {kappa:.4f}")
print(f"Donor outside-field factor 3/(2eps+1): {3 / (2 * eps + 1):.4f}")
print(f"Acceptor cavity factor 3eps/(2eps+1): {3 * eps / (2 * eps + 1):.4f}")
print(f"Screening factor s: {screening_law(eps):.4f}")
print(f"Donor wall part / direct field (numerical): {donor_part:.5f}")
print(f"Acceptor wall part / direct field (numerical): {acceptor_part:.5f}")
print(f"V in vacuum: {V_vacuum:.4f} meV")
print(f"V with 1/eps: {V_vacuum / eps:.4f} meV")
print(f"V with s: {V_law:.4f} meV = {V_law * to_wavenumber:.3f} cm^-1")
print(f"V from full two-cavity solution: {V_numeric:.4f} meV")
print(f"Relative excess of full solution over law: {V_numeric/V_law - 1:.2e}")
print(f"Rate gain over the 1/eps model: {rate_gain:.4f}")
print("no test failed")
```

Running it gives:

```
Screening factor, equal cavities, R = 10 a, dipoles along the axis
  eps   numerical   9eps/(2eps+1)^2   1/eps   (no units)
    1   1.000000    1.000000          1.000000
    2   0.720000    0.720000          0.500000
    4   0.444445    0.444444          0.250000
   10   0.204082    0.204082          0.100000
   80   0.027777    0.027777          0.012500
Gain over 1/eps at eps = 1000 (numerical): 2.2478
eps = 4, cavities filled with 1.5: numerical 0.398892, law 0.398892
eps = 4, cavities filled with 4: numerical 0.250000
R^-6 coefficient c, dipoles along the axis: 3.990
R^-6 coefficient c, dipoles across the axis: 0.996
Excess of numerical coupling over the law, eps = 2, in percent
  R/a    along axis   across axis
  2.5    0.19456      0.06803
  3.0    0.04454      0.01395
  4.0    0.00569      0.00161
  6.0    0.00040      0.00011
Worked example
eps = 2.0, R = 3.0 nm, radii = 0.4 and 0.5 nm
Each dipole: 2.0e-29 C m, tilt 30 degrees
Transition energy: 2.0 eV
Near-zone parameter n omega R / c: 0.0430
Orientation factor kappa: -1.2500
Donor outside-field factor 3/(2eps+1): 0.6000
Acceptor cavity factor 3eps/(2eps+1): 1.2000
Screening factor s: 0.7200
Donor wall part / direct field (numerical): -0.40000
Acceptor wall part / direct field (numerical): 0.12000
V in vacuum: -1.0388 meV
V with 1/eps: -0.5194 meV
V with s: -0.7479 meV = -6.033 cm^-1
V from full two-cavity solution: -0.7479 meV
Relative excess of full solution over law: 2.30e-06
Rate gain over the 1/eps model: 2.0736
no test failed
```
